# Why a Peltier cooler stops at half Z times T-cold squared

## 1. Two ways to go wrong

A Peltier cooler on a chip absorbs heat at its cold junction in proportion to the current. This suggests that any low temperature can be reached by turning the current up. It cannot: the legs heat themselves as the square of the current, and past a certain point more current makes the cold end warmer.

A second error concerns the size of the limit. For the cooler worked out below, with its hot end at 300 K, putting the hot temperature into the expression $\tfrac12 ZT^2$ predicts cooling by 120 K. The correct model value is about 70 K. The temperature in the formula must be that of the cold end, which is itself unknown until the problem is solved.

The result to be derived is

$$\Delta T_{\max}=T_h-T_c=\tfrac12 Z T_c^2,\qquad Z=\frac{S^2}{RK}.$$

Here $T_h$ and $T_c$ are the hot and cold end temperatures, $S$ is the Seebeck coefficient of the couple, $R$ its electrical resistance and $K$ its thermal conductance. The quantity $Z$ has the unit 1/K.

## 2. The couple and its local laws

A p-type leg and an n-type leg, both of length $L$, are joined by metal at the cold end. Their hot ends are held at $T_h$. Electrically the legs are in series; thermally they are in parallel.

The coordinate $x$ runs from the cold end, $x=0$, to the hot end, $x=L$. A positive current $I$ passes from the n leg to the p leg through the cold junction. It therefore runs along $+x$ in the p leg and along $-x$ in the n leg. Heat flow $Q$ is positive along $+x$, and a prime means $d/dx$.

The model assumes a steady state, one-dimensional flow, no losses through the sides, no contact resistance, and material properties that do not depend on temperature. Section 9 relaxes several of these assumptions.

Take the p leg first, with cross-section $A$, resistivity $\rho$, thermal conductivity $\kappa$ and Seebeck coefficient $S_p>0$. Two thermoelectric laws are needed:

$$Q=S_pTI-\kappa A T',\qquad E=\frac{\rho I}{A}+S_pT'.$$

The first says that heat is carried by the current (Peltier term) and by conduction. The second says that the electric field $E$ drives the current and also balances the thermal drift of carriers. The same $S_p$ appears in both; this is the Kelvin relation, taken here as a known law.

The field delivers power $IE$ per unit length. In a steady state this power must leave as an increase in heat flow, so $Q'=IE$. With constant $S_p$,

$$S_pIT'-\kappa AT''=\frac{\rho I^2}{A}+S_pIT'.$$

The terms in $T'$ cancel, leaving

$$\kappa A T''=-\frac{\rho I^2}{A}.$$

In the n leg the current along $+x$ is $-I$, and $S_n<0$. The Peltier term is $S_nT(-I)=(-S_n)TI$, again positive. Both legs thus carry Peltier heat away from the cold junction. Writing $s_p=S_p$ and $s_n=-S_n$, the couple has

$$S=s_p+s_n=S_p-S_n.$$

The Joule term contains $I^2$ and is the same for either direction of current.

## 3. Where the half comes from

For one leg $i$ define $R_i=\rho_iL/A_i$ and $K_i=\kappa_iA_i/L$. Dropping the index inside the calculation, one integration gives

$$T'(x)=T'(0)-\frac{\rho I^2}{\kappa A^2}x.$$

A second integration, from 0 to $L$, gives

$$\Delta T=T_h-T_c=T'(0)L-\frac{\rho I^2L^2}{2\kappa A^2}.$$

Multiply by $\kappa A/L$ and solve for the conduction at the cold end:

$$\kappa A T'(0)=\frac{\kappa A}{L}\Delta T+\frac12 I^2\frac{\rho L}{A}
=K_i\Delta T+\tfrac12I^2R_i.$$

This is the heat conducted *into* the cold junction, because conduction runs down the temperature slope, toward $-x$. At the hot end the slope has dropped by $\rho I^2L/(\kappa A^2)$. Multiplied by $\kappa A$, this drop is $I^2R_i$, so

$$\kappa A T'(L)=K_i\Delta T-\tfrac12I^2R_i.$$

The half has a simple origin. If both ends are at the same temperature, uniform heating in a uniform leg produces a symmetric profile, and half the heat leaves at each end. Because the equation is linear in $T$, a temperature difference adds the ordinary conduction $K_i\Delta T$ without changing this division. Non-uniform heating or conductivity would in general change it.

Let $R=R_p+R_n$ and $K=K_p+K_n$. Inserting the end slopes into the heat flows and adding the legs gives

$$Q_c=ST_cI-\tfrac12I^2R-K\Delta T,$$

$$Q_h=ST_hI+\tfrac12I^2R-K\Delta T.$$

$Q_c$ is the heat taken from the object being cooled and $Q_h$ is the heat delivered to the sink. Their difference is

$$Q_h-Q_c=SI\Delta T+I^2R.$$

This is the electrical power supplied: the current works against the Seebeck voltage $S\Delta T$ as well as the resistance.

## 4. The maximum at a fixed cold temperature

The largest temperature difference belongs to a cooler with nothing to cool, $Q_c=0$; section 5 shows that a positive load reduces it. The cold-end balance becomes

$$\Delta T=\frac{ST_cI-\tfrac12RI^2}{K}.$$

Hold $T_c$ fixed and complete the square in $I$:

$$\Delta T=\frac{S^2T_c^2}{2RK}-\frac{R}{2K}\left(I-\frac{ST_c}{R}\right)^2.$$

Expanding the square confirms this: its constant part cancels the first term, and its cross term gives $ST_cI/K$. The squared term can only reduce $\Delta T$, so the best current and the maximum are

$$I_*=\frac{ST_c}{R},\qquad \Delta T_{\max}=\frac{S^2T_c^2}{2RK}=\tfrac12ZT_c^2.$$

## 5. The maximum at a fixed hot temperature

In use, the sink fixes $T_h$, and $T_c$ changes as the current is adjusted. The previous argument held $T_c$ fixed, so this case needs its own proof.

Put $\Delta T=T_h-T_c$ into the unloaded balance and collect the terms in $T_c$:

$$(K+SI)T_c=KT_h+\tfrac12I^2R,\qquad
T_c(I)=\frac{KT_h+\tfrac12I^2R}{K+SI}.$$

The quotient rule gives

$$\frac{dT_c}{dI}=\frac{IR(K+SI)-S(KT_h+\tfrac12I^2R)}{(K+SI)^2}
=\frac{IR-ST_c}{K+SI}.$$

The last form follows by replacing $KT_h+\tfrac12I^2R$ with $(K+SI)T_c$. The numerator of the middle form is

$$\tfrac12SRI^2+KRI-SKT_h.$$

It is negative at $I=0$ and increases steadily for $I>0$, so it vanishes once. The cold temperature falls up to that current and rises beyond it. At the minimum $IR=ST_c$, the same condition as before, and therefore $\Delta T=\tfrac12ZT_c^2$ again.

Now $T_c$ can be found from $T_h$. Since $T_h-T_c=\tfrac12ZT_c^2$,

$$\tfrac12ZT_c^2+T_c-T_h=0,\qquad
T_c=\frac{\sqrt{1+2ZT_h}-1}{Z}.$$

The other root is negative and has no physical meaning.

**With a load.** If the cold end must absorb $Q_c>0$, the same rearrangement gives

$$T_c(I,Q_c)=\frac{KT_h+Q_c+\tfrac12I^2R}{K+SI}.$$

At fixed current the load warms the cold end by $Q_c/(K+SI)$. This is positive at every current, so no choice of current lets a loaded cooler match the unloaded minimum.

The load enters just as if $T_h$ were replaced by $T_h+Q_c/K$. After choosing the best current again, $T_h+Q_c/K-T_c=\tfrac12ZT_c^2$, or

$$\Delta T=\tfrac12ZT_c^2-\frac{Q_c}{K}.$$

Setting $\Delta T=0$, so that $T_c=T_h$, gives the largest heat that can be pumped with no temperature difference:

$$Q_{\max}=K\,\tfrac12ZT_h^2=\frac{S^2T_h^2}{2R}.$$

The expression $\tfrac12ZT_h^2$ thus has a proper use: multiplied by $K$, it is a heat flow. It is not the temperature difference of an unloaded cooler.

## 6. Small and large Z

For $u=ZT_h\ll1$, use $\sqrt{1+2u}=1+u-\tfrac12u^2+\tfrac12u^3+\cdots$. Then

$$T_c=T_h\left(1-\tfrac12u+\tfrac12u^2+\cdots\right),\qquad
\Delta T_{\max}=\tfrac12ZT_h^2(1-ZT_h+\cdots).$$

The hot temperature may stand in for the cold one in this limit only, and the relative error is then about $ZT_h$.

For $u\gg1$, the square root dominates and $T_c\approx\sqrt{2T_h/Z}$. The cold temperature tends to zero as $Z$ grows but does not reach it for finite $Z$. This is a limit of the constant-property model; across so wide a temperature range, constant properties are not a sound assumption for a real material.

## 7. What happens inside the legs

Multiplying $\Delta T_{\max}=S^2T_c^2/(2RK)$ by $K$ and using $ST_c=I_*R$ gives

$$K\Delta T_{\max}=\tfrac12I_*^2R.$$

At the best current, the Peltier cooling $ST_cI_*=I_*^2R$ is spent in two equal parts: one cancels half the Joule heat, the other cancels ordinary conduction.

By section 3, the total conduction at the hot end, counted toward $-x$, equals $K\Delta T-\tfrac12I^2R$, which is now zero. The heat delivered there is all Peltier heat, $Q_h=SI_*T_h$. For a larger current, $\Delta T$ is smaller and $I^2R$ is larger. At least one leg then has a negative slope at its hot end, so part of its interior is hotter than the sink. Unless the leg areas have the ratio found in section 8, this already happens in one leg at $I_*$, because only the sum of the two conduction terms vanishes there.

## 8. Choosing the leg areas

The value of $Z$ depends on the area ratio $r=A_n/A_p$. Multiplying out $R$ and $K$, the length cancels:

$$RK=\rho_p\kappa_p+\rho_n\kappa_n+\rho_p\kappa_n r+\frac{\rho_n\kappa_p}{r}.$$

With $a=\rho_p\kappa_n$ and $b=\rho_n\kappa_p$, the last two terms are

$$ar+\frac br=\left(\sqrt{ar}-\sqrt{b/r}\right)^2+2\sqrt{ab}.$$

They are least when the square vanishes, at $r=\sqrt{b/a}$. Since $\sqrt{ab}=\sqrt{\rho_p\kappa_p}\sqrt{\rho_n\kappa_n}$, the remaining terms form a perfect square:

$$r=\sqrt{\frac{\rho_n\kappa_p}{\rho_p\kappa_n}},\qquad
Z=\frac{S^2}{\left(\sqrt{\rho_p\kappa_p}+\sqrt{\rho_n\kappa_n}\right)^2}.$$

At this ratio $K_p/K_n=R_p/R_n$. The balance $K\Delta T=\tfrac12I_*^2R$ then holds for each leg separately, and both temperature profiles are flat at the hot end.

If both legs are lengthened by the same factor at fixed areas, $R$ rises and $K$ falls by that factor. $Z$ and $\Delta T_{\max}$ do not change, while $I_*$ falls by the same factor.

## 9. A microcooler on a silicon chip

**Parameters.** Take legs 20 µm long with the hot end at 300 K. Rough values typical of bismuth-telluride alloys are used: $S_p=200$ and $S_n=-190$ µV/K; $\rho_p=10$ and $\rho_n=12$ µΩ m; $\kappa_p=1.4$ and $\kappa_n=1.2$ W/(m K). The p leg has an area of 2500 µm². The best ratio is

$$r=\sqrt{\frac{12\times1.4}{10\times1.2}}=1.183,$$

so the n leg has 2958 µm². Adding the legs gives $R=161.1$ mΩ and $K=0.3525$ mW/K. Hence

$$Z=\frac{(390\times10^{-6})^2}{0.1611\times0.3525\times10^{-3}}
=2.678\times10^{-3}\ \mathrm{K^{-1}}.$$

**Result.** With $ZT_h=0.8034$,

$$T_c=\frac{\sqrt{1+1.6068}-1}{2.678\times10^{-3}}=229.5\ \mathrm K,
\qquad \Delta T_{\max}=70.5\ \mathrm K.$$

The best current is $ST_c/R=0.555$ A. As a test, the local laws of section 2 were integrated numerically along both legs and the current was varied to find the lowest cold temperature. This gave 229.485 K at 0.5554 A, in agreement with the formulas.

At this current the Peltier cooling is 49.7 mW. Half the Joule heat and the conduction term are 24.9 mW each, as section 7 requires. With $T_h$ fixed, half the best current still cools by 57 K, while twice the best current cools by only 39 K.

A 5 mW load at the best unloaded current warms the cold end by 8.8 K. The largest heat pumped at zero temperature difference is $0.3525\times120.5=42.5$ mW. The unloaded cooler sends 65 mW into the chip, about 1.2 kW/cm² over the leg area, so the path to the sink matters.

**What the simple model leaves out.** Each of the first four effects below is first added alone, with the best current found again; radiation is only estimated. Cooling is measured from the chip base, held at 300 K.

- *Electrical contacts.* A contact resistivity of 10 Ω µm² at both ends of each leg adds 14.8 mΩ. Half of this resistance lies at the cold end, so the cold balance gains $\tfrac12I^2R_{\rm contact}$, and $R$ is replaced by $R+R_{\rm contact}$. Cooling falls to 66.7 K.
- *Copper bridge.* One square of copper 5 µm thick adds 3.4 mΩ. All its heat is assigned to the cold junction, so it counts twice as much as leg resistance. Cooling falls to 68.7 K.
- *Hot-side heating.* Spreading into silicon adds about 40 K/W, estimated for a single disc with the total leg area (two square legs give 34 to 42 K/W for gaps from 100 µm down to zero), and a 200 nm oxide adds 26 K/W. Cooling falls to 67.9 K.
- *Air.* Conduction through an air gap as large as the leg area, and from the outer face of the cold plate, adds 0.013 mW/K. Cooling falls to 68.9 K.
- *Radiation.* Through its outer face, even a black cold plate would gain only about 3 µW net, negligible beside 24.9 mW of conduction.

The first four effects together reduce the cooling to 61 K, a loss of 13% relative to the ideal value. Thermal resistance at the leg–metal interfaces is not included; at the hot end, $10^{-7}$ m² K/W would lower the result to about 60.6 K and $10^{-6}$ m² K/W to about 55 K.

**Temperature-dependent properties.** If $S$ varies with temperature, the heat equation acquires a Thomson term:

$$(\kappa AT')'=-\frac{\rho I^2}{A}+IT\frac{ds}{dT}T'.$$

When $s$ rises with temperature and $T'>0$, this term absorbs heat inside the leg. With rough power laws $s\propto T^{0.6}$, $\rho\propto T^{1.6}$ and $\kappa\propto T^{-0.5}$, matched to the values above at 300 K, the ideal cooler reaches 73.5 K at 0.65 A. The gain of 3 K over the constant-property value belongs to these exponents and is not a general rule: equally plausible powers $0.55$, $1.4$ and $-0.85$ give 70.4 K, no gain at all.

The cold end is then at 226.5 K, for which $\tfrac12ZT_c^2$ with the 300 K value of $Z$ gives 68.7 K. The simple relation is therefore off by about 5 K here. The local ratio $s^2/(\rho\kappa)$ varies only as $T^{0.1}$ and is slightly *lower* in the cold part, so it does not explain the gain. The gain is the net result of opposing changes. Thomson absorption and the lower resistivity of the colder material favour cooling; the smaller Seebeck coefficient at the cold junction and the higher thermal conductivity of the colder material oppose it. Thomson absorption and the smaller junction coefficient both come from the same $s(T)$; with only $s$ varying, the cooling falls to 67.1 K. The gain should therefore not be credited to Thomson absorption alone.

**Beside real devices.** Single-stage bismuth-telluride modules with millimetre-scale legs reach very roughly 70 K from a hot side near room temperature, so the ideal result is of a realistic size for them. Thin-film coolers generally achieve less. Short legs make contact resistance more important: at fixed areas and contact resistivity, $R_{\rm contact}/R$ grows as $1/L$. The value of 10 Ω µm² represents good contacts. Contacts ten times worse would add 148 mΩ, reduce $Z$ to $1.40\times10^{-3}$ K⁻¹, and leave about 45 K even before the other losses. A cold plate near 230 K would also collect frost in moist air, so dry gas or vacuum is needed.

The numerical output below lists the inputs and results.

## Values computed for the example and the checks

```
Hot-end temperature: 300 K
Leg length: 20 um
p leg Seebeck coefficient: 200 uV/K
n leg Seebeck coefficient: -190 uV/K
p leg resistivity: 10 uohm m
n leg resistivity: 12 uohm m
p leg thermal conductivity: 1.4 W/(m K)
n leg thermal conductivity: 1.2 W/(m K)
p leg area: 2500 um^2
n leg area: 2958 um^2
Best area ratio n/p: 1.183 (no unit)
Couple Seebeck coefficient S: 390 uV/K
Couple resistance R: 161.1 mohm
Couple thermal conductance K: 0.3525 mW/K
Figure of merit Z: 2.678 1e-3/K
Z times hot temperature: 0.8034 (no unit)
Cold temperature, formula: 229.485 K
Cold temperature, local equations: 229.485 K
Maximum temperature difference: 70.51 K
Wrong estimate Z*T_hot^2/2: 120.5 K
Best current, formula: 0.5554 A
Best current, local equations: 0.5554 A
p leg current density: 22.22 kA/cm^2
Peltier cooling at best current: 49.71 mW
Half Joule heat: 24.86 mW
Conduction term K*DeltaT: 24.86 mW
Heat rejected at hot end: 64.99 mW
Cooling at half the best current: 57.03 K
Cooling at twice the best current: 38.88 K
Load applied: 5 mW
Warming by load at best unloaded current: 8.786 K
Contact resistivity: 10 ohm um^2
Total contact resistance: 14.76 mohm
Cooling with contacts only: 66.74 K
Copper bridge thickness: 5 um
Copper bridge resistance: 3.4 mohm
Cooling with copper bridge only: 68.72 K
Silicon thermal conductivity: 150 W/(m K)
Silicon spreading resistance: 39.99 K/W
Oxide thickness: 200 nm
Oxide thermal conductivity: 1.4 W/(m K)
Oxide thermal resistance: 26.17 K/W
Cooling with silicon and oxide heating only: 67.92 K
Air thermal conductivity: 0.026 W/(m K)
Air leak conductance: 0.01323 mW/K
Cooling with air leak only: 68.92 K
Black-body radiation onto cold plate: 0.003297 mW
Cooling with all these except radiation: 61.17 K
Power of T in Seebeck coefficient: 0.6 (no unit)
Power of T in resistivity: 1.6 (no unit)
Power of T in thermal conductivity: -0.5 (no unit)
Cooling with variable properties only: 73.47 K
Best current with variable properties: 0.65 A
```
